**Lecturer:** Here is the problem. A p-GaAs/n-AlGaAs junction is abrupt and carries a fixed sheet of charge at its interface. Find the voltage at which the line $(A/C)^2$ against $V$ extrapolates to zero, and the capacitance at zero bias and at a reverse bias of 2 V.

| Quantity | GaAs, p side (1) | AlGaAs, n side (2) |
|---|---|---|
| Doping $N$ | 10¹⁷ cm⁻³ | 5 × 10¹⁶ cm⁻³ |
| Relative permittivity | 12.87 (Rakita 2019) | 12 (assumed) |
| Fermi level to majority band edge, bulk | $\delta_{p1}$ = 0.12 eV (assumed) | $\delta_{n2}$ = 0.06 eV (assumed) |

- Temperature $T$ = 300 K, area $A$ = 10⁻⁴ cm².
- GaAs gap $E_{g1}$ = 1.42 eV (compiled value, Wing 2021).
- Assumed offset $\Delta E_c=E_{c2}-E_{c1}$ = 0.25 eV at the interface.
- Assumed interface charge $\sigma=+qn_s$, with $n_s$ = 5 × 10¹¹ cm⁻².

$V$ is positive when the p side is biased positive. Dopants are uniform and fully ionized, carriers follow Boltzmann statistics, minority carriers are neglected, and $\sigma$ does not respond to voltage.

**Student:** Why not take the homojunction diffusion voltage? The gap is the GaAs gap.

**Lecturer:** Line up the flat bands at the interface. The Fermi levels are then $E_{c1}-E_{g1}+\delta_{p1}$ on the left and $E_{c2}-\delta_{n2}$ on the right. Their difference is the total band bending at equilibrium:

$$qV_D=E_{g1}-\delta_{p1}-\delta_{n2}+\Delta E_c .$$

So $V_D$ = 1.420 V − 0.120 V − 0.060 V + 0.250 V = 1.490 V.

**Student:** And now the depletion approximation?

**Lecturer:** We can keep the majority-carrier tails. On side $i$, let $\psi\ge 0$ be the bending measured from the bulk. The charge density has magnitude $qN_i(1-e^{-q\psi/kT})$. Multiply Poisson's equation by $d\psi/dx$ and integrate from the field-free bulk to the interface, where $\psi=\psi_i$. With $Q_i$ the magnitude of the charge per area on that side, Gauss's law gives

$$\frac{Q_i^2}{2\varepsilon_i}=qN_i\left[\psi_i-\frac{kT}{q}\left(1-e^{-q\psi_i/kT}\right)\right].$$

For $q\psi_i\gg kT$ we drop the exponential, so $\psi_i=Q_i^2/(2q\varepsilon_iN_i)+kT/q$.

Neutrality reads $-Q_1+\sigma+Q_2=0$. Write $Q=Q_1$, $a=1/(q\varepsilon_1N_1)$ and $b=1/(q\varepsilon_2N_2)$. Since $\psi_1+\psi_2=V_D-V$,

$$U\equiv V_D-V-\frac{2kT}{q}=\frac{a}{2}Q^2+\frac{b}{2}(Q-\sigma)^2 .$$

**Student:** Then $\sigma$ sits inside the square. It must bend the line or change its slope.

**Lecturer:** Differentiate. Because $C/A=-dQ/dV=dQ/dU$,

$$\frac{A}{C}=aQ+b(Q-\sigma).$$

Square this and eliminate $Q$ with the expression for $U$:

$$\left(\frac{A}{C}\right)^2=2(a+b)U-ab\,\sigma^2 .$$

The last term is independent of $V$. It shifts the line and leaves the slope alone. Inserting $a$ and $b$,

$$\left(\frac{A}{C}\right)^2=\frac{2(\varepsilon_1N_1+\varepsilon_2N_2)}{q\varepsilon_1\varepsilon_2N_1N_2}(V_i-V),$$

$$V_i=V_D-\frac{\sigma^2}{2q(\varepsilon_1N_1+\varepsilon_2N_2)}-\frac{2kT}{q}.$$

**Student:** Numbers, please.

**Lecturer:** The charge is $\sigma$ = 8.01 × 10⁻⁸ C/cm², and its term is 0.120 V. The tails take 0.052 V. Hence

$V_i$ = 1.490 V − 0.120 V − 0.052 V = **1.318 V**.

The magnitude of the slope is 3.45 × 10¹⁴ cm⁴ F⁻² V⁻¹. Multiply it by $V_i-V$, take the root, and divide $A$ by the result:

- $V=0$: $A/C$ = 2.13 × 10⁷ cm²/F, so $C$ = **4.69 pF**.
- Reverse bias of 2 V: $A/C$ = 3.38 × 10⁷ cm²/F, so $C$ = **2.96 pF**.

**Student:** I don't trust the dropped exponentials. And the GaAs conduction band lies lower at the interface, so electrons could collect there.

**Lecturer:** Check both at $V=0$. From $A/C$ we get $Q=(A/C+b\sigma)/(a+b)$ = 1.78 × 10⁻⁷ C/cm². This gives $\psi_1$ = 0.897 V and $\psi_2$ = 0.593 V, each more than twenty times $kT/q$.

The GaAs conduction edge at the interface lies $\delta_{n2}+q\psi_2-\Delta E_c$ = 0.403 eV above the Fermi level. With an assumed effective density of states of 4 × 10¹⁷ cm⁻³, the electron density there is 6.81 × 10¹⁰ cm⁻³, far below $N_1$.

**Student:** Fine. But negative interface charge would surely push $V_i$ up.

**Lecturer:** The shift contains $\sigma^2$. While both sides stay depleted, either sign lowers $V_i$ equally. The intercept can therefore yield $|\sigma|$, but not its sign.

**Student:** So what if I ignore $\sigma$ and extract the band offset from $V_i$?

**Lecturer:** You would assign the missing 0.120 V to the bands. In this model you would report $\Delta E_c$ = 0.130 eV instead of 0.250 eV.